**Inverse-frequency noise from log-uniform telegraph fluctuators**

The program tests the mean one-sided spectrum $S(f)=(2A/\pi f)[\arctan(f/f_1)-\arctan(f/f_2)]$ of $N$ independent two-level traps, which tends to $A/f$ for $f_1\ll f\ll f_2$. Here $A=Nv/\ln(\tau_2/\tau_1)$, $v$ is the variance of one trap, $\tau_1$ and $\tau_2$ are the shortest and longest relaxation times, $f_1=1/(2\pi\tau_2)$ and $f_2=1/(2\pi\tau_1)$. It asserts that the covariance and Lorentzian of one trap agree with a matrix-exponential solution of the master equation, and that the mean spectrum agrees with quadrature over trap depth. Further assertions cover both outer limits, the error bound, the symmetry and mid-band slope, the total power and its share inside the band, the tilted power laws, and the device-to-device scatter. Simulated switching records of 2500 devices with four traps each give spectra that agree with the formula at three frequencies within the asserted statistical tolerance; the ratios are 0.991, 1.046 and 1.012, with standard errors of about 0.02. For the model cell with 60 traps, the output shows $A=4.34$ nA², half of $A/f$ at each cutoff, and a relative device scatter of 0.17 at mid-band.

## Numerical verification

```python
"""
Result under test: N independent telegraph fluctuators whose relaxation times
tau have ln(tau) uniform between ln(tau1) and ln(tau2) have the mean one-sided
spectrum
    S(f) = (2 A / (pi f)) * [arctan(f/f1) - arctan(f/f2)],
    A = N v / ln(tau2/tau1),  f1 = 1/(2 pi tau2),  f2 = 1/(2 pi tau1),
which tends to A/f for f1 << f << f2.
v = a^2 p (1-p) is the variance of one fluctuator, a its current step and
p its filled probability.  1/tau is the sum of capture and emission rates.
Times in s, frequencies in Hz, currents in nA, depths in nm.
"""
import numpy as np
from scipy.integrate import quad, simpson
from scipy.linalg import expm
from scipy.optimize import brentq

rng = np.random.default_rng(20)


def closed_spectrum(f, t1, t2, n, v):
    """Derived formula for the mean spectrum."""
    amplitude = n * v / np.log(t2 / t1)
    angle = np.arctan(2*np.pi*f*t2) - np.arctan(2*np.pi*f*t1)
    return 2 * amplitude * angle / (np.pi * f)


def depth_spectrum(f, t1, t2, n, v, decay=0.1, beta=0.0):
    """Average Lorentzians over uniform depth; beta adds a weight tau**beta."""
    width = decay * np.log(t2 / t1)

    def integrand(x):
        tau = t1 * np.exp(x / decay)
        weight = (tau / t1)**beta
        return weight * 4 * v * tau / (1 + (2*np.pi*f*tau)**2)
    value = quad(integrand, 0, width, epsabs=0, epsrel=1e-10, limit=300)[0]
    return n * value / width


# --- One fluctuator: covariance and spectrum from the master equation ---
t_cap, t_em, step_test = 3.0, 0.8, 1.7
generator = np.array([[-1/t_cap, 1/t_em], [1/t_cap, -1/t_em]])
p_stat = expm(generator * 200)[1, 0]
tau_one = 1 / (1/t_cap + 1/t_em)
p_one = t_em / (t_cap + t_em)
assert abs(p_stat - p_one) < 1e-10
times = np.linspace(0, 40 * tau_one, 8001)
propagator = expm(generator * (times[1] - times[0]))
state = np.array([0.0, 1.0])
cov = np.empty(times.size)
for k in range(times.size):
    cov[k] = step_test**2 * (p_stat * state[1] - p_stat**2)
    state = propagator @ state
v_one = step_test**2 * p_one * (1 - p_one)
assert np.max(np.abs(cov - v_one*np.exp(-times/tau_one))) < 1e-9
for f in (0.05, 0.25, 1.0):
    transformed = 4 * simpson(cov * np.cos(2*np.pi*f*times), x=times)
    lorentz = 4 * v_one * tau_one / (1 + (2*np.pi*f*tau_one)**2)
    assert abs(transformed / lorentz - 1) < 1e-5

# --- Worked example: inputs and derived scales ---
N, step, p = 60, 2.0, 0.5
tau1, tau2, decay_length = 1e-6, 1.0, 0.1
v = step**2 * p * (1 - p)
L = np.log(tau2 / tau1)
A = N * v / L
f1, f2 = 1/(2*np.pi*tau2), 1/(2*np.pi*tau1)
fm = np.sqrt(f1 * f2)
args = (tau1, tau2, N, v)

# --- Ensemble spectrum, limits and error bound ---
for f in np.geomspace(1e-4, 1e8, 25):
    direct = depth_spectrum(f, *args, decay=decay_length)
    assert abs(direct / closed_spectrum(f, *args) - 1) < 1e-7
plateau = 4 * A * (tau2 - tau1)
assert abs(depth_spectrum(1e-5, *args) / plateau - 1) < 1e-6
f_high = 1e9
tail = A * (1/tau1 - 1/tau2) / (np.pi * f_high)**2
assert abs(depth_spectrum(f_high, *args) / tail - 1) < 1e-6
for f in np.geomspace(f1, f2, 15):
    deficit = 1 - f * depth_spectrum(f, *args) / A
    assert 0 < deficit <= (2/np.pi) * (f1/f + f/f2)

# --- Symmetry and logarithmic slope at the geometric mean ---
for factor in (3.0, 50.0, 2000.0):
    upper = fm*factor * depth_spectrum(fm*factor, *args)
    lower = fm/factor * depth_spectrum(fm/factor, *args)
    assert abs(upper / lower - 1) < 1e-7


def log_slope(f, t1, t2, beta):
    h = 0.05
    up = depth_spectrum(f*np.exp(h), t1, t2, 1, 1, beta=beta)
    down = depth_spectrum(f*np.exp(-h), t1, t2, 1, 1, beta=beta)
    return np.log(up / down) / (2*h)


slope_mid = log_slope(fm, tau1, tau2, 0.0)
assert abs(slope_mid + 1) < 1e-6
tilted = {}
for beta in (-0.3, 0.3):
    tilted[beta] = log_slope(1/(2*np.pi), 1e-6, 1e6, beta)
    assert abs(tilted[beta] + 1 + beta) < 1e-3

# --- Total power and share inside the band ---


def band_power(fa, fb, points):
    logs = np.linspace(np.log(fa), np.log(fb), points)
    freqs = np.exp(logs)
    values = [f * depth_spectrum(f, *args) for f in freqs]
    return simpson(values, x=logs)


total_power = band_power(f1*1e-6, f2*1e6, 601)
assert abs(total_power / (N*v) - 1) < 1e-5
share = band_power(f1, f2, 201) / (N*v)
catalan = sum((-1)**k / (2*k + 1)**2 for k in range(20000))
assert abs(share - (1 - 4*catalan/(np.pi*L))) < 1e-5

# --- Window in which S lies within ten per cent of A/f ---


def excess(f):
    return f * depth_spectrum(f, *args) / A - 0.9


low10 = brentq(excess, f1, fm)
high10 = brentq(excess, fm, f2)
assert abs(low10 * np.tan(0.05*np.pi) / f1 - 1) < 1e-3

# --- Scatter of the true spectra from device to device ---
tau_sets = tau1 * np.exp(L * rng.random((30000, N)))
device_s = np.sum(4*v*tau_sets / (1 + (2*np.pi*fm*tau_sets)**2), axis=1)
scatter_mc = device_s.std() / device_s.mean()
x1, x2 = 2*np.pi*fm*tau1, 2*np.pi*fm*tau2
r = (L/2) * (1/(1+x1**2) - 1/(1+x2**2)) / (np.arctan(x2)-np.arctan(x1))**2
scatter = np.sqrt((r - 1) / N)
scatter_simple = np.sqrt((2*L/np.pi**2 - 1) / N)
assert abs(scatter_mc / scatter - 1) < 0.03
assert abs(scatter_simple / scatter - 1) < 0.01

# --- Whole chain: simulated switching records with summed amplitudes ---
sim_t1, sim_t2, sim_p, record = 0.01, 1.0, 0.3, 100.0
devices, traps = 2500, 4
sim_f = np.array([10, 160, 1600]) / record
fourier = np.zeros((devices, sim_f.size), dtype=complex)
for d in range(devices):
    for _ in range(traps):
        tau = sim_t1 * (sim_t2/sim_t1)**rng.random()
        filled = rng.random() < sim_p
        cycles = record * sim_p * (1 - sim_p) / tau
        count = int(cycles + 8*np.sqrt(cycles) + 20)
        dwell = rng.exponential(size=2*count)
        first = 0 if filled else 1
        dwell[first::2] *= tau / (1 - sim_p)
        dwell[1-first::2] *= tau / sim_p
        edges = np.concatenate(([0.0], np.cumsum(dwell)))
        assert edges[-1] > record
        edges = edges[:np.searchsorted(edges, record) + 1]
        edges[-1] = record
        for j, f in enumerate(sim_f):
            phase = np.exp(-2j*np.pi*f*edges)
            pieces = np.diff(phase)[first::2]
            fourier[d, j] += pieces.sum() / (-2j*np.pi*f)
periodogram = 2 * np.abs(fourier)**2 / record
sim_theory = closed_spectrum(sim_f, sim_t1, sim_t2, traps, sim_p*(1-sim_p))
sim_ratio = periodogram.mean(axis=0) / sim_theory
sim_error = periodogram.std(axis=0) / np.sqrt(devices) / sim_theory
# The finite record adds a bias of at most sim_t2/record = 1 per cent.
assert np.all(sim_error < 0.06)
assert np.all(np.abs(sim_ratio - 1) < 4.5*sim_error + 0.015)

# --- Output ---
print(f"number of traps N = {N}")
print(f"current step a = {step:.1f} nA, filled probability p = {p:.1f}")
print(f"tau1 = {tau1:.1e} s, tau2 = {tau2:.1f} s")
print(f"tunnelling decay length = {decay_length:.2f} nm")
print(f"L = ln(tau2/tau1) = {L:.4f}")
print(f"width of depth range = {decay_length*L:.3f} nm")
print(f"traps per decade of tau = {N*np.log(10)/L:.2f}")
print(f"variance of one trap v = {v:.3f} nA^2")
print(f"total variance N v = {N*v:.2f} nA^2")
print(f"total rms current noise = {np.sqrt(N*v):.3f} nA")
print(f"1/f amplitude A = {A:.4f} nA^2")
print(f"lower cutoff f1 = {f1:.4f} Hz")
print(f"upper cutoff f2 = {f2:.4e} Hz")
print(f"geometric mean fm = {fm:.2f} Hz")
print(f"zero-frequency plateau S(0) = {plateau:.3f} nA^2/Hz")
print("f (Hz) | S by quadrature (nA^2/Hz) | A/f (nA^2/Hz) | ratio")
for f in (0.01, f1, 1.0, 10.0, fm, 1e3, 1e4, f2, 1e7):
    s = depth_spectrum(f, *args)
    print(f"{f:.4e} | {s:.4e} | {A/f:.4e} | {s*f/A:.4f}")
print(f"logarithmic slope at fm = {slope_mid:.5f}")
print(f"S within 10 percent of A/f from {low10:.3f} Hz to {high10:.4e} Hz")
print(f"window edge ratios low10/f1 = {low10/f1:.3f}, "
      f"f2/high10 = {f2/high10:.3f}")
print(f"integrated power by quadrature = {total_power:.3f} nA^2")
print(f"Catalan constant G = {catalan:.6f}")
print(f"fraction of power between f1 and f2 = {share:.4f}")
for beta, slope in tilted.items():
    print(f"slope for weight exponent beta = {beta:+.1f}: {slope:.4f}")
print(f"moment ratio r at fm = {r:.4f}")
print(f"relative device scatter at fm, formula = {scatter:.4f}")
print(f"relative device scatter at fm, in-band form = {scatter_simple:.4f}")
print(f"relative device scatter at fm, sampled = {scatter_mc:.4f}")
print(f"simulation: {devices} devices, {traps} traps each, p = {sim_p}")
print(f"simulation: tau from {sim_t1} s to {sim_t2} s, record {record} s")
for f, ratio, err in zip(sim_f, sim_ratio, sim_error):
    print(f"simulated/derived S at {f:.1f} Hz = {ratio:.3f} +- {err:.3f}")
print("finished without a failed check")
```

Output:

```
number of traps N = 60
current step a = 2.0 nA, filled probability p = 0.5
tau1 = 1.0e-06 s, tau2 = 1.0 s
tunnelling decay length = 0.10 nm
L = ln(tau2/tau1) = 13.8155
width of depth range = 1.382 nm
traps per decade of tau = 10.00
variance of one trap v = 1.000 nA^2
total variance N v = 60.00 nA^2
total rms current noise = 7.746 nA
1/f amplitude A = 4.3429 nA^2
lower cutoff f1 = 0.1592 Hz
upper cutoff f2 = 1.5915e+05 Hz
geometric mean fm = 159.15 Hz
zero-frequency plateau S(0) = 17.372 nA^2/Hz
f (Hz) | S by quadrature (nA^2/Hz) | A/f (nA^2/Hz) | ratio
1.0000e-02 | 1.7349e+01 | 4.3429e+02 | 0.0399
1.5915e-01 | 1.3644e+01 | 2.7288e+01 | 0.5000
1.0000e+00 | 3.9066e+00 | 4.3429e+00 | 0.8995
1.0000e+01 | 4.2988e-01 | 4.3429e-01 | 0.9898
1.5915e+02 | 2.7253e-02 | 2.7288e-02 | 0.9987
1.0000e+03 | 4.3251e-03 | 4.3429e-03 | 0.9959
1.0000e+04 | 4.1694e-04 | 4.3429e-04 | 0.9600
1.5915e+05 | 1.3644e-05 | 2.7288e-05 | 0.5000
1.0000e+07 | 4.3999e-09 | 4.3429e-07 | 0.0101
logarithmic slope at fm = -1.00000
S within 10 percent of A/f from 1.005 Hz to 2.5207e+04 Hz
window edge ratios low10/f1 = 6.314, f2/high10 = 6.314
integrated power by quadrature = 60.000 nA^2
Catalan constant G = 0.915966
fraction of power between f1 and f2 = 0.9156
slope for weight exponent beta = -0.3: -0.7000
slope for weight exponent beta = +0.3: -1.3000
moment ratio r at fm = 2.8067
relative device scatter at fm, formula = 0.1735
relative device scatter at fm, in-band form = 0.1732
relative device scatter at fm, sampled = 0.1736
simulation: 2500 devices, 4 traps each, p = 0.3
simulation: tau from 0.01 s to 1.0 s, record 100.0 s
simulated/derived S at 0.1 Hz = 0.991 +- 0.024
simulated/derived S at 1.6 Hz = 1.046 +- 0.022
simulated/derived S at 16.0 Hz = 1.012 +- 0.024
finished without a failed check
```
